**Student:** A graphene drum has a bending rigidity, and it is clamped all round. So it is a plate. Why should I use a formula for a stretched membrane?

**Lecturer:** Because two restoring forces compete, and one number decides between them. Take a flat disc of radius $a$ with areal mass density $\rho$, uniform isotropic tension $\tau$ (force per length) and bending rigidity $\kappa$ (an energy). Let the deflection $w$ be so small that $\tau$ stays constant. At the rim, $w=0$ and $\partial_r w=0$. The number is
$$T=\frac{\tau a^2}{\kappa}.$$
I label modes by $m=0,1,2,\dots$, the number of nodal diameters, and by $n=1,2,\dots$, which counts frequencies upward at fixed $m$. With $j_{mn}$ the $n$th positive zero of the Bessel function $J_m$, the claims are
$$f_{mn}\to\frac{j_{mn}}{2\pi a}\sqrt{\frac{\tau}{\rho}}\quad(T\gg1),\qquad f_{mn}\to\frac{\lambda_{mn}^2}{2\pi a^2}\sqrt{\frac{\kappa}{\rho}}\quad(T\ll1),$$
where $\lambda_{mn}$ is the $n$th positive root of $J_m(\lambda)I_{m+1}(\lambda)+I_m(\lambda)J_{m+1}(\lambda)=0$ and $I_m$ is the modified Bessel function.

**Student:** And for a drum 5000 nm across with a pretension of 0.1 N/m?

**Lecturer:** I treat it as a model sheet with an assumed areal density of 8 × 10⁻⁷ kg/m² and an assumed bending rigidity of 1.5 eV. The frequencies we get belong to that model. Then $T$ is 2.60 × 10⁶, so the first claim is the relevant one. Now we have to earn both claims.

## First route: solve the equation of motion

**Lecturer:** Balance the forces on a unit area:
$$\rho\,\partial_t^2w=\tau\nabla^2w-\kappa\nabla^4w.$$
Let $w$ oscillate at angular frequency $\omega=2\pi f$, and measure lengths in units of $a$, with $x=r/a$. Then
$$\nabla^4w-T\nabla^2w=\Omega^2w,\qquad \Omega=\omega a^2\sqrt{\rho/\kappa}.$$
Multiplying by $w$ and integrating by parts gives $\Omega^2\int w^2=\int(\nabla^2w)^2+T\int|\nabla w|^2$, which is positive. So $\Omega$ is real, and we can take it positive.

**Student:** A fourth-order equation in two dimensions. You want me to guess a solution?

**Lecturer:** Factor it instead:
$$(\nabla^2+\alpha^2)(\nabla^2-\beta^2)w=0,\qquad \beta^2-\alpha^2=T,\qquad \alpha\beta=\Omega.$$
These two conditions fix positive $\alpha$ and $\beta$ for every $\Omega>0$.

**Student:** A product of operators vanishing doesn't mean that one factor annihilates $w$.

**Lecturer:** No, but $w$ splits into two parts, each annihilated by one factor:
$$w=\frac{-(\nabla^2-\beta^2)w}{\alpha^2+\beta^2}+\frac{(\nabla^2+\alpha^2)w}{\alpha^2+\beta^2}.$$
The first part is annihilated by $\nabla^2+\alpha^2$ and the second by $\nabla^2-\beta^2$. With the angular factor $\cos m\theta$, the solutions finite at the centre are $J_m(\alpha x)$ and $I_m(\beta x)$. Hence
$$w=[A\,J_m(\alpha x)+B\,I_m(\beta x)]\cos m\theta .$$
For $m\geq1$, $\sin m\theta$ gives a second mode of equal frequency. The clamp demands
$$AJ_m(\alpha)+BI_m(\beta)=0,\qquad A\alpha J_m'(\alpha)+B\beta I_m'(\beta)=0.$$
A nonzero solution requires a vanishing determinant. Since $J_m$ and $J_m'$ have no common positive zero, while $I_m(\beta)$ and $I_m'(\beta)$ are positive, $J_m(\alpha)$ cannot vanish at a root, and we may divide:
$$\frac{\alpha J_m'(\alpha)}{J_m(\alpha)}=\frac{\beta I_m'(\beta)}{I_m(\beta)},\qquad \beta=\sqrt{\alpha^2+T}.$$

**Student:** This has infinitely many roots. How do you know which one becomes which $j_{mn}$, and that none goes astray?

**Lecturer:** Use the product formulas for $J_m$ and $I_m$ over the zeros $j_{ml}$. Their logarithmic derivatives are
$$\frac{\alpha J_m'}{J_m}=m-\sum_{l\geq1}\frac{2\alpha^2}{j_{ml}^2-\alpha^2},\qquad \frac{\beta I_m'}{I_m}=m+\sum_{l\geq1}\frac{2\beta^2}{j_{ml}^2+\beta^2}.$$
For $0<\alpha<j_{m1}$ the left side is below $m$ and the right side above $m$, so there is no root. Between $j_{mn}$ and $j_{m,n+1}$ the left side falls from $+\infty$ to $-\infty$, while the right side is finite and rises with $\alpha$. They cross once. The $n$th root therefore lies between the $n$th and the $(n+1)$th zero, whatever the tension.

**Student:** Good. Now make $T$ large.

**Lecturer:** At fixed $\alpha$, $\beta$ grows without bound, and each term of the second sum tends to 2. The right side then grows without bound, and the crossing is pushed towards the place where the left side is $+\infty$. So $\alpha\to j_{mn}$ from above, and $\beta/\sqrt T\to1$. In general
$$f=\frac{\alpha\beta}{2\pi a^2}\sqrt{\frac{\kappa}{\rho}},$$
and inserting $\alpha\beta\to j_{mn}\sqrt T=j_{mn}a\sqrt{\tau/\kappa}$ gives
$$f_{mn}\to\frac{j_{mn}}{2\pi a}\sqrt{\frac{\tau}{\rho}}.$$
The rigidity has cancelled.

**Student:** But a membrane needs one rim condition, and you imposed two. You can't just lose the zero slope.

**Lecturer:** It isn't lost. The $I_m$ part satisfies it. For large $\beta$ that part falls away from the rim as $e^{-\beta(1-x)}$, over a physical width $a/\beta\approx\sqrt{\kappa/\tau}$. For the model drum this width is 1.55 nm. Inside that strip the slope turns from its membrane value to zero.

**Student:** The strip must cost something. How much does it shift the frequency?

**Lecturer:** Expand near the zero. There $J_m(\alpha)\approx J_m'(j_{mn})(\alpha-j_{mn})$, so the left side of the root condition is $j_{mn}/(\alpha-j_{mn})$ to leading order. The right side is $\sqrt T$ to leading order. Therefore
$$\alpha\approx j_{mn}\left(1+\frac1{\sqrt T}\right),\qquad f_{mn}\approx\frac{j_{mn}}{2\pi a}\sqrt{\frac{\tau}{\rho}}\left(1+\frac1{\sqrt T}\right).$$
For $\beta$, the replacement by $\sqrt T$ brings in a correction of order $1/T$, which is of higher order. For the model drum the relative shift $1/\sqrt T$ is 6.20 × 10⁻⁴. It is the same for every mode at this order, so it drops out of frequency ratios.

**Student:** And the plate?

**Lecturer:** Let $T\to0$. Then $\beta\to\alpha$. The recurrences
$$zJ_m'=mJ_m-zJ_{m+1},\qquad zI_m'=mI_m+zI_{m+1}$$
turn the root condition into
$$J_m(\lambda)I_{m+1}(\lambda)+I_m(\lambda)J_{m+1}(\lambda)=0,\qquad \alpha=\beta=\lambda .$$
The crossing argument still gives one root in each interval, and the crossing moves continuously with $T$. With $\alpha\beta\to\lambda_{mn}^2$ we get the second claim. The coefficients are:

| Mode | Membrane, $j_{mn}$ | Plate, $\lambda_{mn}^2$ |
|---|---:|---:|
| $m=0,\ n=1$ | 2.405 | 10.22 |
| $m=1,\ n=1$ | 3.832 | 21.26 |
| Ratio $f_{11}/f_{01}$ | 1.59 | 2.08 |

## Second route: virtual work with test waves

**Student:** I'm not convinced yet. If the radial equation was set up wrongly, every later line inherits the mistake. Can you get there without solving for the mode shape?

**Lecturer:** Yes. Start from energy and treat the clamp as something that pushes back. In units where $a$, $\kappa$ and $\rho$ are 1, the elastic energy is
$$E=\tfrac12\int\left[(\nabla^2w)^2+T|\nabla w|^2\right]dA .$$

**Student:** A bent plate also has a Gaussian-curvature energy.

**Lecturer:** With uniform coefficients its integrand is a divergence. Its variation can be moved to the rim, where $w$ enters only through $w$, $\partial_rw$ and their derivatives along the rim. The clamp makes all of these zero, so the variation vanishes.

Now give the vibrating sheet a test displacement $v$, which need not vanish at the rim. The clamp exerts on the rim some force $P$ and some couple, written as the coefficient $Q$ of the test slope. Virtual work at frequency $\Omega$ reads
$$\int\left[\nabla^2w\,\nabla^2v+T\,\nabla w\cdot\nabla v-\Omega^2wv\right]dA=\oint\left(Pv+Q\,\partial_rv\right)ds .$$

**Student:** You've gained two unknowns, and $w$ is still unknown. That looks like a step backwards.

**Lecturer:** Move the derivatives from $w$ to $v$. Because $w$ and $\partial_rw$ vanish at the rim, no boundary terms appear:
$$\int w\left[\nabla^4v-T\nabla^2v-\Omega^2v\right]dA=\oint\left(Pv+Q\,\partial_rv\right)ds .$$
Choose a plane wave $v=e^{ikx_1}$, where $x_1=r\cos\theta$ and $r$ is now in units of $a$. It obeys $\nabla^2v=-k^2v$. Let $w=u(r)\cos m\theta$, with reactions $P=p\cos m\theta$ and $Q=q\cos m\theta$. The angular integral
$$\int_0^{2\pi}e^{ikr\cos\theta}\cos m\theta\,d\theta=2\pi i^mJ_m(kr)$$
then leaves
$$(k^4+Tk^2-\Omega^2)\,U(k)=p\,J_m(k)+q\,kJ_m'(k),\qquad U(k)=\int_0^1u(r)J_m(kr)\,r\,dr .$$
Here the Bessel function describes how a plane wave meets a circle. No radial equation for $u$ was solved.

**Student:** One equation, and the unknown $U$ is in it.

**Lecturer:** So pick waves for which the bracket on the left vanishes. Write it as
$$k^4+Tk^2-\Omega^2=(k^2-\alpha^2)(k^2+\beta^2),\qquad \beta^2-\alpha^2=T,\quad \alpha\beta=\Omega .$$
At $k=\alpha$ and at $k=i\beta$ the left side is zero for any finite $U$.

**Student:** An imaginary wave number? That wave blows up.

**Lecturer:** On the whole plane it would. On the disc, $v=e^{-\beta x_1}$ is a smooth, bounded displacement, and virtual work holds for it. With $J_m(i\beta)=i^mI_m(\beta)$, the two test waves give
$$pJ_m(\alpha)+q\,\alpha J_m'(\alpha)=0,\qquad pI_m(\beta)+q\,\beta I_m'(\beta)=0 .$$
If $p$ and $q$ were both zero, $U$ would vanish for all $k$, and so would the mode. Hence
$$D(\alpha)=\beta I_m'(\beta)J_m(\alpha)-\alpha J_m'(\alpha)I_m(\beta)=0 .$$

**Student:** That shows that a mode obeys $D=0$. It doesn't show that each root of $D$ has a mode.

**Lecturer:** Run it backwards. At a positive root, choose $p$ and $q$ to satisfy the two rim equations, and define $U(k)$ by dividing by the bracket. The zeros of the bracket are cancelled, so the quotient is free of poles. Together with its angular factor it is an entire function of the two wave-vector components. It is square integrable on the real plane and grows no faster than the transform of a shape on the unit disc. The Paley–Wiener theorem then says that its inverse transform vanishes outside that disc.

**Student:** And the clamp conditions?

**Lecturer:** At large real $k$, $U$ falls at least as fast as $k^{-7/2}$, so $\int k^4|U|^2k\,dk$ converges. The shape has finite bending energy on the whole plane. Therefore neither its displacement nor its slope jumps at the rim, and both are zero just outside. The shape is clamped, and it satisfies virtual work for plane waves, hence for their superpositions. It is a mode.

**Student:** Then take the membrane limit without borrowing your crossing argument.

**Lecturer:** Divide $D$ by $\beta I_m'(\beta)$:
$$J_m(\alpha)-\varepsilon\,\alpha J_m'(\alpha)=0,\qquad \varepsilon=\frac{I_m(\beta)}{\beta I_m'(\beta)} .$$
As $T\to\infty$, $\varepsilon\to0$ uniformly for $\alpha$ in any bounded region. Hurwitz's theorem says that the roots converge to the zeros of $J_m$, with their multiplicities. The positive zeros are simple, so each attracts one root. The zero at the origin for $m\geq1$ keeps its order $m$ and supplies no further root. Since $\varepsilon=-q/p$, the limit has a physical meaning: in these units the couple coefficient becomes small beside the force, and the rim acts as a ring of force. With $\Omega\to j_{mn}\sqrt T$, restoring the units gives
$$f_{mn}\to\frac{j_{mn}}{2\pi a}\sqrt{\frac{\tau}{\rho}} .$$

**Student:** And for weak tension?

**Lecturer:** Set $T=0$, so that $\alpha=\beta=\lambda$. Dividing both rim equations by their Bessel functions and using the recurrences gives $J_mI_{m+1}+I_mJ_{m+1}=0$ again, with $\Omega=\lambda_{mn}^2$. For small $T$, energy controls the change. Write $\|g\|^2=\int g^2dA$. At fixed $m$, the lowest $\Omega^2/T$ tends to $j_{m1}^2$ for large $T$, so the energy quotient gives $\|\nabla w\|\geq j_{m1}\|w\|$ for clamped shapes. Partial integration and the Cauchy–Schwarz inequality give
$$\|\nabla w\|^2=-\int w\nabla^2w\,dA\leq\|w\|\,\|\nabla^2w\|\leq\frac{\|\nabla w\|\,\|\nabla^2w\|}{j_{m1}} .$$
So $\|\nabla w\|^2\leq\|\nabla^2w\|^2/j_{m1}^2$. The min–max principle turns this into a bound on each frequency:
$$\lambda_{mn}^4\leq\Omega_{mn}^2\leq\lambda_{mn}^4\left(1+\frac{T}{j_{m1}^2}\right).$$
Both bounds meet as $T\to0$, which proves
$$f_{mn}\to\frac{\lambda_{mn}^2}{2\pi a^2}\sqrt{\frac{\kappa}{\rho}} .$$

## Numbers for the drum

**Student:** So what does the model drum do?

**Lecturer:** The membrane law gives $f_{01}$ = 5.41 × 10⁷ Hz and $f_{11}$ = 8.62 × 10⁷ Hz. With the tension removed, the plate law would give $f_{01}$ = 1.43 × 10⁵ Hz.

**Student:** How far would I have to relax the tension before the membrane law stops being justified?

**Lecturer:** That depends on the error you accept. To leading order the relative error of the law is $1/\sqrt T$, so it reaches a small tolerance $\delta$ at $T=1/\delta^2$, that is at $\tau=\kappa/(a^2\delta^2)$. For $\delta$ = 0.01 this is 3.85 × 10⁻⁴ N/m here. Between the limits, solve $D=0$. At an assumed $T$ of 20, for instance, $f_{11}/f_{01}$ is 1.81, between the plate ratio and the membrane ratio.

**Student:** And if I halve the radius?

**Lecturer:** At fixed $\tau$, $\kappa$ and $\rho$, the membrane frequency doubles and the plate frequency quadruples, provided that each drum stays in its limit.

## What each route assumes

**Student:** Both routes ended at the same determinant. Which assumptions do they share?

**Lecturer:** They share the physical model:

- The sheet is a continuum with uniform $\rho$ and $\kappa$ and isotropic bending.
- The tension is uniform, isotropic and unchanged by the motion, so the deflection is small.
- The rim is circular, with zero displacement and zero slope.
- There is no damping, no surrounding gas and no other load, and the inertia is that of transverse motion.

**Student:** And what belongs to the first route alone?

**Lecturer:** It assumes the local force balance at each interior point, a mode smooth enough for four derivatives, and finiteness at the centre. It solves for the radial form of the mode and uses the product formulas for the Bessel functions. In return it gives the mode shape, places each root between neighbouring zeros and yields the $1/\sqrt T$ correction.

**Student:** And the second?

**Lecturer:** It assumes the elastic energy and the principle of virtual work, with rim reactions consisting of a force and a couple. It needs finite bending energy, and it uses the theorems of Paley–Wiener and Hurwitz and the min–max principle. It assumes no radial form for the mode. In return it gives the rim reactions and a bound on the error of the plate law.

**Student:** Then the condition on my drum is $\tau a^2\gg\kappa$, and having a bending rigidity doesn't by itself make it a plate.

**Lecturer:** Yes. The rigidity shapes the strip at the rim, and the tension sets the frequency to leading order.